# Reflectance at the critical angle of an absorbing mirror

## Geometry and conventions

A plane wave of vacuum wavelength $\lambda$ falls from vacuum on a flat, sharp surface of a homogeneous, isotropic, non-magnetic mirror. The mirror is thick enough to be treated as a half-space. The grazing angle $\theta$ is measured from the surface, $z$ points into the mirror with $z=0$ at the surface, and $k=2\pi/\lambda$.

Fields vary in time as $e^{-i\omega t}$. With this sign the refractive index of an absorbing medium is

$$n = 1-\delta+i\beta,\qquad \delta>0,\quad \beta>0 .$$

Without absorption, total reflection sets in at $\cos\theta_c = 1-\delta$, which for small $\delta$ gives $\theta_c=\sqrt{2\delta}$. The same angle $\sqrt{2\delta}$ is called the critical angle here when $\beta>0$.

Inside the mirror the field is $t\,e^{ik(x\cos\theta+qz)}$. The wave equation requires $\cos^2\theta+q^2=n^2$, so

$$q^2=\sin^2\theta-2\delta+2i\beta+(\delta-i\beta)^2 .$$

The small-angle limit means $\delta\to0$ at fixed $\beta/\delta$, with $\theta^2$ of order $\delta$. To leading order,

$$q^2=\theta^2-2\delta+2i\beta .$$

For s polarisation (electric field parallel to the surface), the field and its $z$-derivative are continuous at $z=0$. These conditions read $1+r=t$ and $\theta(1-r)=qt$, so

$$r=\frac{\theta-q}{\theta+q},\qquad t=\frac{2\theta}{\theta+q}.$$

For p polarisation $q$ is replaced by $q/n^2$ in $r$. Since $n^2\to1$ in this limit, both polarisations have the same reflectance $R=|r|^2$.

## A wrong attempt

**The derivation in this section is wrong. Its result must not be used.**

**Line W1.** At $\theta=\sqrt{2\delta}$ the real terms cancel, and $q^2=2i\beta$.

**Line W2.** Write $i=e^{-3\pi i/2}$ and halve the exponent:

$$q=\sqrt{2\beta}\,e^{-3\pi i/4}=-(1+i)\sqrt{\beta}.$$

**Line W3.** Insert this in the amplitude:

$$r_w=\frac{\sqrt{2\delta}+(1+i)\sqrt\beta}{\sqrt{2\delta}-(1+i)\sqrt\beta}.$$

**Line W4.** Take the squared modulus and cancel a factor of 2:

$$R_w=\frac{\delta+\beta+\sqrt{2\delta\beta}}{\delta+\beta-\sqrt{2\delta\beta}}\qquad\textbf{(wrong)}.$$

## The symptom

The numerator of $R_w$ exceeds its denominator for every $\delta>0$ and $\beta>0$. Hence $R_w>1$: a passive, absorbing mirror would return more power than it receives.

The field inside the mirror shows the same fault. With the root from W2,

$$e^{ikqz}=e^{-ik\sqrt\beta\,z}\,e^{+k\sqrt\beta\,z}.$$

The amplitude grows with depth, while the phase moves towards the surface. This is a wave that comes from deep inside the mirror and is attenuated on its way out. It adds power to the reflected beam, although the problem contains no source below the surface.

## The faulty line

Line W2 is the faulty one. Squaring its $q$ does return $2i\beta$, so a check by squaring cannot detect the slip. The equation for $q^2$ has two roots, and the condition at large depth has to choose between them.

In a half-space lit from above, the field must stay bounded as $z\to\infty$. Since $|e^{ikqz}|=e^{-k\,\mathrm{Im}(q)\,z}$, the condition is

$$\mathrm{Im}\,q>0 .$$

The imaginary part of $q^2$ gives $2\,\mathrm{Re}(q)\,\mathrm{Im}(q)=2\beta>0$. The real and imaginary parts of $q$ therefore have the same sign, at every $\theta$ in the small-angle model. The decaying root is the one with $\mathrm{Re}\,q>0$, which is the principal square root. This gives a direct rule for code written in the present convention: take the principal root and test that $\mathrm{Im}\,q>0$.

## The mended derivation

**Step 1.** At $\theta=\sqrt{2\delta}$, $q^2=2i\beta$. The root with positive imaginary part is

$$q=\sqrt{2\beta}\,e^{i\pi/4}=(1+i)\sqrt\beta .$$

**Step 2.** The reflected amplitude is

$$r=\frac{\sqrt{2\delta}-(1+i)\sqrt\beta}{\sqrt{2\delta}+(1+i)\sqrt\beta}.$$

**Step 3.** Separate real and imaginary parts before taking the squared modulus:

$$R=\frac{(\sqrt{2\delta}-\sqrt\beta)^2+\beta}{(\sqrt{2\delta}+\sqrt\beta)^2+\beta}
=\frac{2\delta+2\beta-2\sqrt{2\delta\beta}}{2\delta+2\beta+2\sqrt{2\delta\beta}} .$$

**Step 4.** Cancel the common factor of 2:

$$\boxed{R=\frac{\delta+\beta-\sqrt{2\delta\beta}}{\delta+\beta+\sqrt{2\delta\beta}}}$$

Dividing numerator and denominator by $\delta$, with $\rho=\beta/\delta$, gives

$$R=\frac{1+\rho-\sqrt{2\rho}}{1+\rho+\sqrt{2\rho}} .$$

In the small-angle limit the reflectance at the critical angle is thus a function of $\beta/\delta$ alone.

### Check by the absorbed power

In s polarisation the power absorbed per unit of scaled depth $y=kz$, divided by the incident power through the same surface area, is $2\beta|t|^2e^{-2\sqrt\beta\,y}/\theta$. Integration over the half-space gives

$$A=\frac{2\beta|t|^2}{\theta}\int_0^\infty e^{-2\sqrt\beta\,y}\,dy=\frac{\sqrt\beta\,|t|^2}{\theta}
=\frac{2\sqrt{2\delta\beta}}{\delta+\beta+\sqrt{2\delta\beta}} .$$

This equals $1-R$, so the power balance closes. With the root from W2 the exponent changes sign and the integral diverges.

## What the ratio does

Define $u=(1+\rho)/\sqrt{2\rho}$. Then

$$R=\frac{u-1}{u+1},\qquad u^2-2=\frac{(1-\rho)^2}{2\rho}\ge0 .$$

$R$ rises with $u$, and $u$ is smallest at $\rho=1$. The reflectance at the critical angle therefore has the lower bound

$$R_{\min}=\frac{\sqrt2-1}{\sqrt2+1}=3-2\sqrt2 ,$$

which is 0.172. It is reached when $\beta=\delta$.

For weak absorption, $\rho\to0$, the leading terms are

$$R\simeq1-2\sqrt{2\rho},\qquad R_w\simeq1+2\sqrt{2\rho}.$$

The loss of reflectance starts with the square root of $\beta/\delta$. The wrong root turns this loss into a gain of the same leading size.

## Size of the error at 13.5 nm

A model metal mirror stands in for a thick molybdenum film at 13.5 nm. Its optical constants are assumed to be $\delta=$ 0.08 and $\beta=$ 0.006. The results below belong to this model and are not measured properties of molybdenum.

The ratio is $\beta/\delta=$ 0.0750, and the critical angle is 0.400 rad, or 22.9°. The two roots give:

| Quantity | Decaying root | Growing root (wrong) |
|---|---|---|
| Reflectance | 0.470 | 2.13 |
| One minus reflectance | 0.530 | −1.13 |

The slip raises the reflectance by 1.66. Changing the sign of $q$ exchanges the numerator and denominator of $r$, so $R_w=1/R$. The wrong value is too large by the factor $1/R^2$, which is 4.52 here.

Clipping the wrong value to 1 would remove the visible symptom but leave an error of 0.530 in the reflectance.

The correct intensity in the mirror falls by a factor $e$ over the depth

$$\ell=\frac{\lambda}{4\pi\sqrt\beta},$$

which is 13.9 nm for the model. The wrong intensity grows by a factor $e$ over the same depth.

### Comparison with the small-angle error

The slip can be compared with the error of the small-angle limit itself. Keep $\sin\theta$ and the full expression for $q^2$, and use the Fresnel amplitudes

$$r_s=\frac{\sin\theta-q}{\sin\theta+q},\qquad r_p=\frac{n^2\sin\theta-q}{n^2\sin\theta+q},$$

with $\mathrm{Im}\,q>0$. At $\theta=\sqrt{2\delta}$ the model mirror then has $|r_s|^2=$ 0.510 and $|r_p|^2=$ 0.450, against 0.470 from the boxed formula. Each difference is less than a tenth of the error caused by the wrong root.

### Dependence on the ratio

The following ratios are chosen to show how the error depends on absorption in the small-angle limit:

| $\beta/\delta$ | $R$ | $R_w$ (wrong) | $R_w-R$ |
|---|---|---|---|
| 0.01 | 0.754 | 1.33 | 0.571 |
| 0.1 | 0.422 | 2.37 | 1.95 |
| 1 | 0.172 | 5.83 | 5.66 |

In terms of $u$ the error is

$$R_w-R=\frac{4u}{u^2-1},$$

which decreases as $u$ increases. It is therefore largest at $\beta=\delta$, where it equals $4\sqrt2$, and it tends to zero as $\beta/\delta\to0$.

## Exercises

**1. From reflectance to ratio.** A made-up reading at the critical angle of a mirror that meets the small-angle premises is $R=$ 0.5. Find $\beta/\delta$.

*Solution.* From $R=(u-1)/(u+1)$ follows $u=(1+R)/(1-R)$, here 3. The definition of $u$ is a quadratic equation for $\sqrt\rho$:

$$\rho-\sqrt2\,u\sqrt\rho+1=0,\qquad \sqrt\rho=\frac{u\pm\sqrt{u^2-2}}{\sqrt2}.$$

The solutions are $\rho=$ 0.0627 and $\rho=$ 15.9. Their product is 1, because $R$ is unchanged when $\rho$ is replaced by $1/\rho$. The reading alone cannot separate them; the additional condition $\beta<\delta$ selects the first.

**2. The opposite time convention.** Repeat the choice of root for fields that vary as $e^{+i\omega t}$.

*Solution.* Now $n=1-\delta-i\beta$, and the field inside the mirror varies as $e^{-ikqz}$. At the critical angle $q^2=-2i\beta$. Decay with depth requires $\mathrm{Im}\,q<0$, so $q=(1-i)\sqrt\beta$. This is the complex conjugate of the earlier root. The amplitude $r$ is conjugated as well, and $R$ is unchanged. The sign test on $\mathrm{Im}\,q$ must therefore be stated together with the time convention.